# Gap-state decay at a metal-semiconductor chain contact and the complex band: a numerical check

```python
# Result under test: in the gap of a semiconductor chain joined to a metal chain,
# the local density of states (LDOS) on each sublattice falls by exp(-2*kappa*a)
# per cell, where kappa(E) is the bulk complex band:
#   4 t1 t2 sinh^2(kappa a/2) = (Eg/2)^2 - E^2,  (Eg/2)^2 = D^2 + (t1-t2)^2.
# Semiconductor cell: site A (+D), site B (-D); hopping -t1 in a cell, -t2 between.
# Metal: site energy em, hopping -tm; interface bond -tc to the first A site.
# Energies in eV, lengths in angstrom, LDOS in states/eV per site, one spin.
import numpy as np
from scipy.linalg import eig, eigh_tridiagonal
from scipy.constants import physical_constants as pc

HARTREE = pc["Hartree energy in eV"][0]
BOHR = pc["Bohr radius"][0] * 1e10
D, a = 0.5, 5.0
base = (2.0, 1.6, 1.5, 0.3, 2.5)          # t1, t2, tc, em, tm
t1, t2, tc, em, tm = base
half_gap = np.sqrt(D**2 + (t1 - t2)**2)
Eg = 2 * half_gap


def cell_matrices(p):
    h0 = np.array([[D, -p[0]], [-p[0], -D]])
    h1 = np.array([[0.0, 0.0], [-p[1], 0.0]])   # cell n to cell n+1
    return h0, h1


def bulk_lambda(E, p):
    """Decaying Bloch factor from the bulk matrices only."""
    h0, h1 = cell_matrices(p)
    one, zero = np.eye(2), np.zeros((2, 2))
    left = np.block([[zero, one], [-h1.T, E * one - h0]])
    right = np.block([[one, zero], [zero, h1]])
    w = eig(left, right, right=False)
    w = w[(np.abs(w) > 1e-6) & (np.abs(w) < 1)]
    assert len(w) == 1 and abs(w[0].imag) < 1e-9
    return w[0].real


def surface_green(z, h0, h1):
    """Surface Green function of a semi-infinite lead by decimation."""
    one = np.eye(len(h0))
    surf, bulk = h0.astype(complex), h0.astype(complex)
    al, be = h1.astype(complex), h1.T.astype(complex)
    for _ in range(80):
        g = np.linalg.inv(z * one - bulk)
        surf = surf + al @ g @ be
        bulk = bulk + al @ g @ be + be @ g @ al
        al, be = al @ g @ al, be @ g @ be
        if np.abs(al).max() + np.abs(be).max() < 1e-15:
            break
    else:
        raise RuntimeError("decimation did not converge")
    return np.linalg.inv(z * one - surf)


def numeric_ldos(E, p, eta=1e-8, cells=60):
    """LDOS[cell, sublattice] from the inverted matrix with two leads."""
    z = E + 1j * eta
    h0, h1 = cell_matrices(p)
    g_metal = surface_green(z, np.array([[p[3]]]), np.array([[-p[4]]]))[0, 0]
    g_semi = surface_green(z, h0, h1)[0, 0]
    H = np.kron(np.eye(cells), h0) + np.kron(np.eye(cells, k=1), h1)
    H = (H + np.kron(np.eye(cells, k=-1), h1.T)).astype(complex)
    H[0, 0] += p[2]**2 * g_metal
    H[-1, -1] += p[1]**2 * g_semi
    G = np.linalg.inv(z * np.eye(2 * cells) - H)
    return (-np.diag(G).imag / np.pi).reshape(cells, 2)


def formula(E, p):
    """Derived first-cell LDOS on A and B, and kappa*a."""
    u, v, c, e, m = p
    P = np.maximum(D**2 + (u - v)**2 - E**2, 0)
    ka = 2 * np.arcsinh(np.sqrt(P) / (2 * np.sqrt(u * v)))
    lam, x = -np.exp(-ka), E - e
    sigma = c**2 * (x - 1j * np.sqrt(4 * m**2 - x**2)) / (2 * m**2)
    q = (E + D) * (E - D - sigma) - u * (u + v * lam)
    weight = -sigma.imag / np.pi
    return (weight * np.abs((E + D) / q)**2,
            weight * np.abs((u + v * lam) / q)**2, ka)


def fitted_kappa(rho):
    """Decay constant from the slope of ln(LDOS) over six cells."""
    return -np.polyfit(np.arange(6), np.log(rho[:6]), 1)[0] / (2 * a)


print(f"D, t1, t2 = {D}, {t1}, {t2} eV; a = {a} angstrom")
print(f"tc, em, tm = {tc}, {em}, {tm} eV")
ks = np.linspace(0, 2 * np.pi, 401)
h0, h1 = cell_matrices(base)
bands = np.array([np.linalg.eigvalsh(h0 + h1 * np.exp(1j * k)
                                     + h1.T * np.exp(-1j * k)) for k in ks])
assert abs(bands[:, 1].min() - bands[:, 0].max() - Eg) < 1e-10
print(f"band gap Eg = {Eg:.4f} eV, edges at +-{half_gap:.4f} eV")

# Decay constant: bulk eigenproblem, closed form, and interface LDOS.
# Tolerance 5e-4 allows for the small finite broadening in the LDOS.
print("E (eV) | kappa bulk | kappa from A LDOS | from B LDOS (1/angstrom)")
for E in (-0.4, -0.2, 0.0, 0.2, 0.4, 0.6):
    rho = numeric_ldos(E, base)
    k_bulk = -np.log(-bulk_lambda(E, base)) / a
    rA, rB, ka = formula(E, base)
    assert abs(ka / a - k_bulk) < 1e-8
    kA, kB = fitted_kappa(rho[:, 0]), fitted_kappa(rho[:, 1])
    assert abs(kA / k_bulk - 1) < 5e-4 and abs(kB / k_bulk - 1) < 5e-4
    fall = np.exp(-2 * ka * np.arange(6))
    assert np.allclose(rho[:6, 0], rA * fall, rtol=5e-4, atol=0)
    assert np.allclose(rho[:6, 1], rB * fall, rtol=5e-4, atol=0)
    print(f"{E:5.1f} | {k_bulk:.5f} | {kA:.5f} | {kB:.5f}")

# LDOS by cell at one energy, and its sum over all cells.
E0 = 0.2
rho = numeric_ldos(E0, base)
rA, rB, ka = formula(E0, base)
lam = bulk_lambda(E0, base)
print(f"at E = {E0} eV: lambda = {lam:.5f}, lambda^2 = {lam**2:.5f}")
print(f"kappa = {ka/a:.5f} 1/angstrom = {ka/a*BOHR:.5f} 1/bohr")
print(f"LDOS decay length 1/(2 kappa) = {a/(2*ka):.3f} angstrom")
print("cell | LDOS on A | LDOS on B (states/eV)")
for n in range(5):
    print(f"{n+1} | {rho[n,0]:.6f} | {rho[n,1]:.6f}")
print(f"ratio B/A in a cell = {rho[0,1]/rho[0,0]:.4f}")
print(f"ratio A(cell 2)/B(cell 1) = {rho[1,0]/rho[0,1]:.4f}")
total = (rA + rB) / (1 - lam**2)
assert abs(rho.sum() / total - 1) < 1e-4
print(f"LDOS summed over semiconductor = {total:.5f} states/eV")

# Same LDOS from eigenvectors of a long finite chain and the level spacing.
M, N = 3000, 60
diag = np.r_[np.full(M, em), np.tile([D, -D], N)]
off = np.r_[np.full(M - 1, -tm), -tc, np.tile([-t1, -t2], N)[:-1]]
ev, vec = eigh_tridiagonal(diag, off, select="v", select_range=(-0.45, 0.55))
spacing = (ev[2:] - ev[:-2]) / 2
ev, vec = ev[1:-1], vec[:, 1:-1]
fA, fB, fka = formula(ev, base)
err = 0.0
for n in (0, 4):
    for s, first in ((0, fA), (1, fB)):
        dens = vec[M + 2 * n + s]**2 / spacing
        err = max(err, np.abs(dens / (first * np.exp(-2 * n * fka)) - 1).max())
assert err < 1e-3
lams = np.array([bulk_lambda(e, base) for e in ev])
assert np.abs(vec[M + 10] / vec[M + 8] - lams).max() < 1e-6
print(f"finite chain: {M} metal sites, {len(ev)} gap states compared")
print(f"largest relative LDOS difference = {err:.1e}")

# Changing the interface changes the amplitude, not the decay.
print(f"tc, em, tm (eV) | A LDOS cell 1 | kappa (1/angstrom), E = {E0} eV")
amps = []
for change in ((0.5, 0.3, 2.5), (1.5, 0.3, 2.5), (2.5, -1.0, 3.0)):
    r = numeric_ldos(E0, (t1, t2) + change)
    k_fit = fitted_kappa(r[:, 0])
    assert abs(k_fit * a / ka - 1) < 5e-4
    amps.append(r[0, 0])
    print(f"{change} | {r[0,0]:.6f} | {k_fit:.5f}")
assert max(amps) / min(amps) > 2
em_far = 8.0
outside = numeric_ldos(E0, (t1, t2, tc, em_far, tm))
assert outside.max() < 1e-6
print(f"em = {em_far} eV (gap outside metal band): max LDOS {outside.max():.1e}")

# Exchanged bonds: surface resonance at E = D on A only.
swapped = (t2, t1, tc, em, tm)
res, ordinary = numeric_ldos(D, swapped), numeric_ldos(D, base)
assert res[:6, 1].max() < 1e-6 * res[0, 0]
assert abs(res[1, 0] / res[0, 0] - (t2 / t1)**2) < 1e-5
print(f"E = D: A LDOS cell 1, t1>t2: {ordinary[0,0]:.5f} states/eV")
print(f"E = D: A LDOS cell 1, bonds exchanged: {res[0,0]:.5f} states/eV")
print(f"its ratio per cell = {res[1,0]/res[0,0]:.5f}")
node = numeric_ldos(-D, base)
assert node[:6, 0].max() < 1e-6 * node[0, 1]
print(f"E = -D, t1>t2: B LDOS cell 1 = {node[0,1]:.5f}, A LDOS vanishes")

# Band-edge mass in atomic units against curvature of the diagonalized band.
mass = (Eg / HARTREE) / (2 * t1 * t2 / HARTREE**2 * (a / BOHR)**2)


def upper_band(k):
    h = h0 + h1 * np.exp(1j * k) + h1.T * np.exp(-1j * k)
    return np.linalg.eigvalsh(h)[1] / HARTREE


step = 2e-3
curv = (upper_band(np.pi + step) + upper_band(np.pi - step)
        - 2 * upper_band(np.pi)) / (step * BOHR / a)**2
assert abs(curv * mass - 1) < 1e-3
k_mid = formula(0.0, base)[2] / a
k_par = np.sqrt(2 * mass * half_gap / HARTREE) / BOHR
assert k_par > k_mid
print(f"band-edge mass = {mass:.5f} electron masses")
print(f"midgap kappa: exact {k_mid:.5f}, parabolic {k_par:.5f} 1/angstrom")
print(f"parabolic/exact = {k_par/k_mid:.4f}")

# Non-decaying floor caused by finite broadening.
eta = 1e-4
P = half_gap**2 - E0**2
Q = np.sqrt(P * (P + 4 * t1 * t2))
floor = eta / np.pi * (1 / Q + 2 * E0 * (E0 + D) * (P + 2 * t1 * t2) / Q**3)
deep = numeric_ldos(E0, base, eta=eta)[39, 0]
assert abs(deep / floor - 1) < 1e-3
cross = 1 + np.log(rA / floor) / (2 * ka)
print(f"broadening {eta} eV: A LDOS in cell 40 = {deep:.4e} states/eV")
print(f"floor formula = {floor:.4e} states/eV, reached near cell {cross:.1f}")

# LDOS integrated over the gap: E = -half_gap*cos(phi) resolves both edges.
phi = np.linspace(0, np.pi, 200001)
EE = -half_gap * np.cos(phi)
gA, _, gka = formula(EE, base)
measure = half_gap * np.sin(phi) * (phi[1] - phi[0])


def integrated(m):
    return np.sum(gA * np.exp(-2 * m * gka) * measure)


rates = []
for m in (0, 10, 50):
    rates.append(np.log(integrated(m) / integrated(m + 1)) / (2 * a))
    print(f"gap-integrated A LDOS, cell {m+1}: {integrated(m):.4e} states, "
          f"local kappa {rates[-1]:.5f} 1/angstrom")
assert rates[0] > rates[1] > rates[2]
m = 1000
tail = (gA[0] + gA[-1]) * t1 * t2 / (2 * Eg * m**2)
assert abs(integrated(m) / tail - 1) < 0.01
print(f"cell {m+1}: integral/inverse-square law = {integrated(m)/tail:.4f}")
print("every check passed")
```

Printed output:

```
D, t1, t2 = 0.5, 2.0, 1.6 eV; a = 5.0 angstrom
tc, em, tm = 1.5, 0.3, 2.5 eV
band gap Eg = 1.2806 eV, edges at +-0.6403 eV
E (eV) | kappa bulk | kappa from A LDOS | from B LDOS (1/angstrom)
 -0.4 | 0.05572 | 0.05572 | 0.05572
 -0.2 | 0.06768 | 0.06768 | 0.06768
  0.0 | 0.07121 | 0.07121 | 0.07121
  0.2 | 0.06768 | 0.06768 | 0.06768
  0.4 | 0.05572 | 0.05572 | 0.05572
  0.6 | 0.02498 | 0.02498 | 0.02498
at E = 0.2 eV: lambda = -0.71290, lambda^2 = 0.50822
kappa = 0.06768 1/angstrom = 0.03582 1/bohr
LDOS decay length 1/(2 kappa) = 7.387 angstrom
cell | LDOS on A | LDOS on B (states/eV)
1 | 0.034498 | 0.051993
2 | 0.017532 | 0.026424
3 | 0.008910 | 0.013429
4 | 0.004528 | 0.006825
5 | 0.002301 | 0.003469
ratio B/A in a cell = 1.5072
ratio A(cell 2)/B(cell 1) = 0.3372
LDOS summed over semiconductor = 0.17587 states/eV
finite chain: 3000 metal sites, 190 gap states compared
largest relative LDOS difference = 1.4e-06
tc, em, tm (eV) | A LDOS cell 1 | kappa (1/angstrom), E = 0.2 eV
(0.5, 0.3, 2.5) | 0.004193 | 0.06768
(1.5, 0.3, 2.5) | 0.034498 | 0.06768
(2.5, -1.0, 3.0) | 0.045666 | 0.06768
em = 8.0 eV (gap outside metal band): max LDOS 2.8e-09
E = D: A LDOS cell 1, t1>t2: 0.09582 states/eV
E = D: A LDOS cell 1, bonds exchanged: 0.35339 states/eV
its ratio per cell = 0.64000
E = -D, t1>t2: B LDOS cell 1 = 0.07070, A LDOS vanishes
band-edge mass = 0.06099 electron masses
midgap kappa: exact 0.07121, parabolic 0.10124 1/angstrom
parabolic/exact = 1.4217
broadening 0.0001 eV: A LDOS in cell 40 = 2.0029e-05 states/eV
floor formula = 2.0029e-05 states/eV, reached near cell 12.0
gap-integrated A LDOS, cell 1: 4.5491e-02 states, local kappa 0.04470 1/angstrom
gap-integrated A LDOS, cell 11: 2.3315e-03 states, local kappa 0.01656 1/angstrom
gap-integrated A LDOS, cell 51: 1.1796e-04 states, local kappa 0.00384 1/angstrom
cell 1001: integral/inverse-square law = 0.9968
every check passed
```
